# Low-rank Krylov preconditioning of the self-consistent-field iteration and its contraction bound: a program that tests the result

```python
# Low-rank dielectric preconditioning of the SCF problem (atomic units inside).
# Residual R[n]=F[n]-n, Jacobian J=-eps, eps=1-chi0*K. Krylov basis v_i from R,
# w_i=J v_i, O_ij=<w_i,w_j>, kernel Jm+ = sum v_i (O^-1)_ij <w_j,.>, step -Jm+ R.
# Tested: the linear residual ratio eta_m is the minimum of |p(eps)R|/|R| over
# degree-m p with p(0)=1; in the Coulomb metric with Hartree kernel
# eta_m <= min_s 2q^k/(1+q^2k), k=m-s, q=(sqrt(l)-1)/(sqrt(l)+1), l=lambda_{s+1};
# lambda_k <= 1+Lam/k^2, Lam=4|chi0|L^2/pi; frozen, L2 and indefinite-kernel cases.
# Model: planar two-layer jellium slab plus vacuum, fixed wells, Hartree SCF.
import numpy as np, mpmath as mp
from numpy.polynomial.chebyshev import chebval
from scipy.linalg import eigh, circulant, null_space
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants as pc
HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10
KT_EV, N1, N2, W1, W2, EDGE, GC = 0.1, 0.06, 0.02, 9.0, 6.0, 1.0, 30.0
kT = KT_EV/HA

class Slab:
    def __init__(s, scale):
        s.LA = 60.0*scale; s.N = int(round(120*scale)); s.L = s.LA/BOHR; s.h = s.L/s.N
        s.z = np.arange(s.N)*s.LA/s.N
        box = lambda a, b: 0.5*(np.tanh((s.z-a)/EDGE)-np.tanh((s.z-b)/EDGE))
        b1, b2 = box(s.LA/6, s.LA/2), box(s.LA/2, 5*s.LA/6)
        s.nplus = (N1*b1+N2*b2)*BOHR**3; s.vext = -(W1*b1+W2*b2)/HA
        s.Ns = s.h*s.nplus.sum()
        G = 2*np.pi*np.fft.fftfreq(s.N, d=s.h)
        vc = np.zeros(s.N); vc[1:] = 4*np.pi/G[1:]**2
        s.T = circulant(np.fft.ifft(G**2/2).real); s.K = circulant(np.fft.ifft(vc).real)
        kv, B = eigh(s.K); s.kv, s.B = kv[1:], B[:, 1:]      # neutral subspace
        s.S = np.sqrt(s.h*s.kv)[:, None]*s.B.T; s.Si = s.B/np.sqrt(s.h*s.kv)
        s.MC = s.h*s.K; s.ML = s.h*np.eye(s.N)               # Coulomb, L2 metrics
    def state(s, n):
        v = s.vext+s.K@(n-s.nplus)
        e, U = eigh(s.T+np.diag(v))
        occ = lambda mu: kT/np.pi*np.logaddexp(0, (mu-e)/kT)
        mu = brentq(lambda x: occ(x).sum()-s.Ns, e[0]-1, e[-1]+1, xtol=1e-14)
        mu -= (occ(mu).sum()-s.Ns)/(expit((mu-e)/kT).sum()/np.pi)
        return e, U, mu, occ(mu), v
    def res(s, n):
        e, U, mu, g, v = s.state(n)
        r = (U**2)@g/s.h-n
        return r-r.mean()
    def chi0(s, n):
        e, U, mu, g, v = s.state(n)
        gp = -expit((mu-e)/kT)/np.pi
        de = e[:, None]-e[None, :]; close = np.abs(de) < 1e-7
        D = np.where(close, 0.5*(gp[:, None]+gp[None, :]),
                     (g[:, None]-g[None, :])/np.where(close, 1.0, de))
        oc = e < mu+40*kT; X = np.zeros((s.N, s.N))
        for i in np.where(oc)[0]:
            P = U*U[:, [i]]; X += (P*(D[i]*np.where(oc, 1.0, 2.0)))@P.T
        a = (U**2)@gp
        return (X-np.outer(a, a)/gp.sum())/s.h
    def fd(s, n):
        def J(v):
            t = 2e-6/np.abs(s.K@v).max()
            return (s.res(n+t*v)-s.res(n-t*v))/(2*t)
        return J
    def norm(s, x): return np.sqrt(x@s.MC@x)

def krylov(J, r, m, M):
    V = [r/np.sqrt(r@M@r)]; W = []
    for i in range(m):
        w = J(V[i]); w = w-w.mean(); W.append(w); u = w.copy()
        for _ in range(2):
            for v in V: u -= v*(v@M@u)
        u -= u.mean(); V.append(u/np.sqrt(u@M@u))
    return np.array(V[:m]).T, np.array(W).T
def step(V, W, M, r):
    c = np.linalg.solve(W.T@M@W, W.T@M@r); x = r-W@c
    return -V@c, np.sqrt((x@M@x)/(r@M@r))
def cheb(k, a, b):
    if b <= a: return 0.0
    q = (np.sqrt(b/a)-1)/(np.sqrt(b/a)+1); return 2*q**k/(1+q**(2*k))
def deflated(m, lam, a): return min((cheb(m-s, a, lam[s]), s) for s in range(m))
def first(f):
    m = 1
    while f(m) > 0.01: m += 1
    return m

sl = Slab(1.0); n0 = sl.nplus.copy(); R0 = sl.res(n0); X0 = sl.chi0(n0)
I = np.eye(sl.N); eps = I-X0@sl.K; Jex = lambda v: -eps@v
print(f"inputs: L={sl.LA:.0f} A, layers {sl.LA/3:.0f} A, grid {sl.LA/sl.N:.1f} A, N={sl.N}, kT={KT_EV} eV")
print(f"backgrounds {N1},{N2} 1/A^3, wells {W1},{W2} eV, edge {EDGE} A, sheet density {sl.Ns/BOHR**2:.4f} 1/A^2")
rng = np.random.default_rng(1); err = 0
for v in (R0, sl.Si@rng.normal(size=sl.N-1), sl.B[:, -1], sl.B[:, 60]):
    err = max(err, sl.norm(sl.fd(n0)(v)-Jex(v))/sl.norm(Jex(v)))
assert err < 1e-5
print(f"finite-difference vs chi0 derivative, max rel error on trial vectors {err:.1e}")
A = sl.S@eps@sl.Si
assert np.abs(A-A.T).max() < 1e-9*np.abs(A).max()
A = 0.5*(A+A.T); lam, Ue = eigh(A); lam, Ue = lam[::-1], Ue[:, ::-1]
assert lam[-1] > 1-1e-9
cn = -np.linalg.eigvalsh(X0)[0]; Lam = 4*cn*sl.L**2/np.pi
kk = np.arange(1, sl.N); lamap = 1+Lam/kk**2
assert np.all(lam <= lamap+1e-9)
print(f"|chi0|={cn/HA/BOHR**3:.5f} 1/(eV A^3), Lambda={Lam:.1f}, lambda_min={lam[-1]:.6f}")
print("lambda 1-6: "+" ".join(f"{x:.2f}" for x in lam[:6]))
print("lambda 7-12: "+" ".join(f"{x:.2f}" for x in lam[6:12]))
print(f"best simple mixing factor {(lam[0]-1)/(lam[0]+1):.5f}; start residual energy {0.5*sl.norm(R0)**2*HA/BOHR**2:.4e} eV/A^2")
k2 = 4*(3*np.pi**2*N1*BOHR**3)**(1/3)/np.pi; ph = np.sqrt(1/(1+k2*sl.kv/(4*np.pi)))
lk, uk = eigh(ph[:, None]*A*ph[None, :]); phi = sl.K@sl.Si@(ph*uk[:, 0])
phi -= phi[(sl.z > 15) & (sl.z < 45)].mean()
frac = (phi[(sl.z < 10) | (sl.z > 50)]**2).sum()/(phi**2).sum()
assert frac > 0.9
print(f"Kerker k={np.sqrt(k2)/BOHR:.3f} 1/A: spectrum {lk[0]:.4f}..{lk[-1]:.4f}, cond {lk[-1]/lk[0]:.1f}, vacuum weight relative to metal mean {frac:.3f}")

MM = 20; V, W = krylov(Jex, R0, MM, sl.MC); r = sl.S@R0
mp.mp.dps = 300; c2 = [mp.mpf(float(x))**2 for x in Ue.T@r]
mom = [mp.fsum(c*mp.mpf(float(l))**k for c, l in zip(c2, lam)) for k in range(2*MM+1)]
VL, WL = krylov(Jex, R0, MM, sl.ML); gr = np.sqrt(sl.kv.max()/sl.kv.min()); prev = 1.0
print("m  eta  Chebyshev(s=0)  deflated(s)  a-priori  eta_L2   (dimensionless)")
for m in range(1, MM+1):
    d, eta = step(V[:, :m], W[:, :m], sl.MC, R0); b, s = deflated(m, lam, 1.0)
    bap = deflated(m, lamap, 1.0)[0]; eL = step(VL[:, :m], WL[:, :m], sl.ML, R0)[1]
    assert eta <= prev+1e-12 and eta <= b+1e-10 and b <= bap+1e-12 and eL <= gr*b; prev = eta
    assert sl.norm(d) <= np.sqrt(1-eta**2)*sl.norm(R0)/lam[-1]*(1+1e-9)
    co = np.zeros(m-s+1); co[-1] = 1; x = lambda t: (lam[s]+1-2*t)/(lam[s]-1)
    assert abs(1/chebval(x(0.0), co)-b) < 1e-10*b
    p = np.prod([1-lam/lam[i] for i in range(s)], axis=0)*chebval(x(lam), co)/chebval(x(0.0), co)
    assert np.abs(p).max() <= b*(1+1e-6)
    if m in (1, 2, 4, 6, 8, 10, 12, 16, 20):
        H = mp.matrix(m+1, m+1); e0 = mp.matrix(m+1, 1); e0[0] = 1
        for i in range(m+1):
            for j in range(m+1): H[i, j] = mom[i+j]
        em = float(mp.sqrt(1/(mom[0]*mp.lu_solve(H, e0)[0])))
        assert abs(eta-em) < 1e-5*em+1e-9
        print(f"{m:2d} {eta:.3e} {cheb(m,1.0,lam[0]):.3e} {b:.3e}({s}) {bap:.3e} {eL:.3e}")

m = 10; Vx, Wx = sl.S@V[:, :m], sl.S@W[:, :m]; O = Wx.T@Wx; Jp = Vx@np.linalg.solve(O, Wx.T)
assert np.abs(Jp-np.linalg.pinv(-A@Vx@Vx.T, 1e-10)).max() < 1e-8
d, eta = step(V[:, :m], W[:, :m], sl.MC, R0); bv = Wx.T@r
assert abs(1-bv@np.linalg.solve(O, bv)/(r@r)-eta**2) < 1e-9
damp = sl.norm(R0-0.5*eps@d)/sl.norm(R0)
assert abs(damp-np.sqrt(eta**2+0.25*(1-eta**2))) < 1e-9
Vf, Wf = krylov(sl.fd(n0), R0, m, sl.MC); etaf = step(Vf, Wf, sl.MC, R0)[1]
assert abs(etaf-eta) < 1e-4
print(f"m=10: cond(O)={np.linalg.cond(O):.3e}, eta by differences {etaf:.4e}, linear ratio at beta=0.5 {damp:.5f}")
r1 = r+A@Jp@r; r2 = r1+A@Jp@r1; stall = np.linalg.norm(r2)/np.linalg.norm(r1)
assert abs(stall-1) < 1e-8
Z = null_space(Wx.T); Q = Z@Z.T; mu = np.linalg.eigvalsh(Z.T@A@Z)[::-1]
assert np.all(mu <= lam[:len(mu)]+1e-9) and np.all(mu >= lam[m:]-1e-9)
sin2 = ((Q@Ue)**2).sum(axis=0)
ub, sb = min((lam[s]+((lam[:s]-lam[s])*sin2[:s]).sum(), s) for s in range(m+1))
assert mu[0] <= ub+1e-9
al = 2/(mu[0]+mu[-1]); rho = np.abs(np.linalg.eigvals(np.eye(sl.N-1)-A@(-Jp+al*Q))).max()
assert abs(rho-(mu[0]-mu[-1])/(mu[0]+mu[-1])) < 1e-6
print(f"frozen kernel: second-step ratio {stall:.8f}")
print(f"completed: lambda_11={lam[m]:.3f} <= mu_1={mu[0]:.3f} <= {ub:.3f} (s={sb}), mu_min={mu[-1]:.5f}")
print(f"completed: alpha={al:.4f}, rho={rho:.4f}; |Qu_i|^2 i=1..6: "+" ".join(f"{t:.1e}" for t in sin2[:6]))

Eb = sl.B.T@eps@sl.B; es, us = eigh(0.5*(Eb+Eb.T)); assert es[0] < 0
xs = sl.B@(np.sqrt(es[-1])*us[:, 0]+np.sqrt(-es[0])*us[:, -1])
sL = step(*krylov(Jex, xs, 1, sl.ML), sl.ML, xs)[1]; sC = step(*krylov(Jex, xs, 1, sl.MC), sl.MC, xs)[1]
assert sL > 1-1e-10 and sC <= cheb(1, 1.0, lam[0])
print(f"L2: Gmax/Gmin={gr:.1f}, min sym part {es[0]:.3f}, eta_1 L2 {sL:.8f}, Coulomb {sC:.5f}")

def solve(direction, tol):
    n = n0.copy(); R = sl.res(n); hist = []
    while sl.norm(R) > tol:
        d, e = direction(n, R); be = 1.0; Rn = sl.res(n+d)
        while sl.norm(Rn) >= sl.norm(R):
            be /= 2; Rn = sl.res(n+be*d); assert be > 1e-4
        hist.append((sl.norm(R), e, be, sl.norm(Rn)/sl.norm(R)))
        n = n+be*d; R = Rn; assert len(hist) < 30
    return n, hist
ns, hn = solve(lambda n, R: (np.linalg.solve(I-sl.chi0(n)@sl.K, R), 0.0), 1e-10)
nl, hl = solve(lambda n, R: step(*krylov(sl.fd(n), R, m, sl.MC), sl.MC, R), 1e-9)
assert sl.norm(nl-ns) < 2e-9
print(f"dense Newton steps {len(hn)}; rank-10 steps {len(hl)}: residual energy eV/A^2, eta, beta, true ratio")
for a, e, be, t in hl[:12]: print(f"  {0.5*a*a*HA/BOHR**2:.3e} {e:.4f} {be:.2f} {t:.4f}")
Xs = sl.chi0(ns); As = np.eye(sl.N-1)-sl.S@Xs@sl.K@sl.Si
ls = np.linalg.eigvalsh(0.5*(As+As.T))[::-1]; bs = deflated(m, ls, 1.0)[0]
assert abs(hl[-1][3]-hl[-1][1]) < 2e-3+0.05*hl[-1][1] and hl[-1][1] <= bs+1e-4
st = sl.state(ns)
print(f"converged: mu-V(z=0)={(st[2]-st[4][0])*HA:.4f} eV, lambda_1={ls[0]:.2f}, bound m=10 {bs:.4f}")
dfc = []
for t in (0.004, 0.002):
    n = ns+t*(n0-ns); R = sl.res(n); E = I-sl.chi0(n)@sl.K
    d = step(*krylov(lambda v: -E@v, R, m, sl.MC), sl.MC, R)[0]
    dfc.append(sl.norm(sl.res(n+d)-(R-E@d)))
assert abs(dfc[0]/dfc[1]-4) < 0.3
print(f"nonlinear remainder ratio on halving the error {dfc[0]/dfc[1]:.3f}")

g = GC/HA/BOHR**3; Kt = sl.K-g*I; Ef = I-Xs@Kt; Af = sl.S@Ef@sl.Si
cw, cu = eigh(-sl.B.T@Xs@sl.B); C = (cu*np.sqrt(np.clip(cw, 0, None)))@cu.T
lf = np.linalg.eigvalsh(np.eye(sl.N-1)+C@np.diag(sl.kv-g)@C)[::-1]
ev = np.linalg.eigvals(Af)
assert np.abs(ev.imag).max() < 1e-4 and np.abs(np.sort(ev.real)[::-1]-lf).max() < 1e-4
asym = np.linalg.norm(Af-Af.T, 2); assert asym > 1e-2 and lf[-1] > 0
u = sl.K@(n0-ns); Rf = Xs@u; gam = np.sqrt(ls[0]-1)*np.sqrt(-sl.h*u@Xs@u)/sl.norm(Rf)
Vg, Wg = krylov(lambda v: -Ef@v, Rf, MM, sl.MC)
print(f"contact f=-{GC} eV A^3: spectrum {lf[-1]:.4f}..{lf[0]:.2f}, asymmetry {asym:.3f}, gamma {gam:.3f}")
for k in range(1, MM+1):
    e = step(Vg[:, :k], Wg[:, :k], sl.MC, Rf)[1]; b = gam*deflated(k, lf, lf[-1])[0]
    assert e <= b
    if k in (10, 15, 20): print(f"  m={k}: eta {e:.3e}, bound {b:.3e}")

print("L(A) lambda_1 Lambda | rank for eta<=0.01 at the start: actual deflated a-priori Chebyshev")
rk = []
for sc in (0.5, 1.0, 2.0):
    s2 = Slab(sc); X = s2.chi0(s2.nplus); E = np.eye(s2.N)-X@s2.K; R = s2.res(s2.nplus)
    B2 = s2.S@E@s2.Si; l2 = np.linalg.eigvalsh(0.5*(B2+B2.T))[::-1]
    L2 = -4*np.linalg.eigvalsh(X)[0]*s2.L**2/np.pi; la = 1+L2/np.arange(1, s2.N)**2
    md = first(lambda k: deflated(k, l2, 1.0)[0]); ma = first(lambda k: deflated(k, la, 1.0)[0])
    mc = first(lambda k: cheb(k, 1.0, l2[0]))
    V2, W2k = krylov(lambda v: -E@v, R, md+1, s2.MC)
    mt = first(lambda k: step(V2[:, :k], W2k[:, :k], s2.MC, R)[1] if k <= md+1 else 0.0)
    assert mt <= md <= ma and md <= mc and np.all(l2 <= la+1e-8)
    rk.append((md, mc)); print(f"{s2.LA:.0f} {l2[0]:.1f} {L2:.1f} | {mt} {md} {ma} {mc}")
assert rk[2][0]/rk[0][0] < 2.6 and rk[2][1]/rk[0][1] > 3.3
print(f"growth for 4x length: deflated {rk[2][0]/rk[0][0]:.2f}, Chebyshev {rk[2][1]/rk[0][1]:.2f}")
print("tests ok")
```

It prints:

```
inputs: L=60 A, layers 20 A, grid 0.5 A, N=120, kT=0.1 eV
backgrounds 0.06,0.02 1/A^3, wells 9.0,6.0 eV, edge 1.0 A, sheet density 1.6000 1/A^2
finite-difference vs chi0 derivative, max rel error on trial vectors 4.9e-10
|chi0|=0.01624 1/(eV A^3), Lambda=1072.0, lambda_min=1.000000
lambda 1-6: 184.31 100.32 37.70 25.58 15.42 11.76
lambda 7-12: 8.52 6.94 5.54 4.72 4.00 3.51
best simple mixing factor 0.98921; start residual energy 1.2660e+00 eV/A^2
Kerker k=1.707 1/A: spectrum 0.0105..1.0082, cond 95.9, vacuum weight relative to metal mean 0.999
m  eta  Chebyshev(s=0)  deflated(s)  a-priori  eta_L2   (dimensionless)
 1 5.096e-01 9.892e-01 9.892e-01(0) 9.981e-01 8.959e-01
 2 3.969e-01 9.580e-01 9.580e-01(0) 9.926e-01 7.714e-01
 4 1.937e-01 8.479e-01 8.171e-01(2) 9.365e-01 5.660e-01
 6 8.384e-02 7.050e-01 5.010e-01(2) 7.812e-01 3.255e-01
 8 3.189e-02 5.612e-01 2.452e-01(4) 5.437e-01 1.346e-01
10 7.960e-03 4.345e-01 8.771e-02(4) 3.141e-01 3.684e-02
12 1.398e-03 3.307e-01 2.753e-02(6) 1.550e-01 8.013e-03
16 3.084e-05 1.869e-01 1.413e-03(8) 2.567e-02 1.806e-04
20 1.707e-07 1.042e-01 3.370e-05(10) 2.669e-03 1.328e-06
m=10: cond(O)=1.651e+04, eta by differences 7.9598e-03, linear ratio at beta=0.5 0.50005
frozen kernel: second-step ratio 1.00000000
completed: lambda_11=3.997 <= mu_1=6.183 <= 6.837 (s=8), mu_min=1.00000
completed: alpha=0.2784, rho=0.7216; |Qu_i|^2 i=1..6: 2.1e-26 9.4e-23 1.6e-12 5.5e-10 1.4e-04 8.1e-04
L2: Gmax/Gmin=60.0, min sym part -14.738, eta_1 L2 1.00000000, Coulomb 0.80499
dense Newton steps 6; rank-10 steps 8: residual energy eV/A^2, eta, beta, true ratio
  1.266e+00 0.0080 1.00 0.6403
  5.191e-01 0.0035 1.00 0.1550
  1.246e-02 0.0076 1.00 0.2503
  7.809e-04 0.0241 1.00 0.0642
  3.223e-06 0.0147 1.00 0.0144
  6.679e-10 0.0245 1.00 0.0245
  3.998e-13 0.0435 1.00 0.0435
  7.575e-16 0.0477 1.00 0.0477
converged: mu-V(z=0)=-1.1690 eV, lambda_1=188.38, bound m=10 0.0954
nonlinear remainder ratio on halving the error 4.002
contact f=-30.0 eV A^3: spectrum 0.9561..187.98, asymmetry 0.856, gamma 2.357
  m=10: eta 1.820e-03, bound 2.320e-01
  m=15: eta 1.662e-05, bound 9.029e-03
  m=20: eta 1.947e-08, bound 7.805e-05
L(A) lambda_1 Lambda | rank for eta<=0.01 at the start: actual deflated a-priori Chebyshev
30 46.8 265.3 | 7 10 13 18
60 184.3 1072.0 | 10 14 18 36
120 733.7 4284.3 | 14 20 26 72
growth for 4x length: deflated 2.00, Chebyshev 4.00
tests ok
```
